# Image-potential settings for tunnel barriers in metal–hafnia–silica–silicon stacks: verification in Python

```python
# Result under test: image energy W(z) of an electron in a planar stack
#   gate metal | hafnia | silica | silicon (semi-infinite),
#   W = C/(2 eps) * integral_0^inf dk
#       [RL e^(-2ka) + RR e^(-2kb) + 2 RL RR e^(-2kd)] / [1 - RL RR e^(-2kd)]
# C = e^2/(4 pi eps0) in eV nm; eps = relative permittivity of the electron's layer;
# a, b = distances to its left and right interfaces; d = a + b; k = in-plane wavevector;
# RL, RR = reflection coefficients of everything to the left and right, by recursion.
# Lengths are in nm, energies in eV, fields in V/nm (1 V/nm = 10 MV/cm).
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar
from scipy.special import digamma

COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9
TWO_M = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)
Stack = namedtuple("Stack", "eps thick eps_si gate_len")


def wave_nodes(nearest, order=16):
    """Gauss-Legendre nodes on octave panels, up to k = 20/nearest."""
    top = 20.0 / nearest
    count = int(np.ceil(np.log2(top / 1e-3))) + 1
    edges = np.concatenate(([0.0], np.geomspace(1e-3, top, count)))
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges)[:, None] / 2
    centre = (edges[:-1] + edges[1:])[:, None] / 2
    return (centre + half * x).ravel(), (half * w).ravel()


def reflect(k, layers, terminal):
    """layers: (eps, thickness), from the electron's own layer outward."""
    big_r = terminal(layers[-1][0])
    for (e_in, _), (e_out, d_out) in zip(layers[-2::-1], layers[:0:-1]):
        r = (e_in - e_out) / (e_in + e_out)
        back = big_r * np.exp(-2 * k * d_out)
        big_r = (r + back) / (1 + r * back)
    return big_r


def image_energy(z, stack, order=16):
    edges = np.concatenate(([0.0], np.cumsum(stack.thick)))
    m = int(np.searchsorted(edges, z)) - 1
    in_silicon = m == len(stack.thick)
    a = z - edges[m]
    b = np.inf if in_silicon else edges[m + 1] - z
    k, w = wave_nodes(min(a, b), order)
    layers = list(zip(stack.eps + (stack.eps_si,), stack.thick + (np.inf,)))

    def gate(e_here):
        if stack.gate_len == 0:
            return -np.ones_like(k)
        kappa = np.sqrt(k**2 + stack.gate_len**-2)
        return (e_here * k - kappa) / (e_here * k + kappa)

    def silicon(e_here):
        ratio = e_here / stack.eps_si        # zero for an ideal metal
        return (ratio - 1) / (ratio + 1) * np.ones_like(k)

    left = reflect(k, layers[m::-1], gate)
    right = np.zeros_like(k) if in_silicon else reflect(k, layers[m:-1], silicon)
    loop = left * right * np.exp(-2 * k * (a + b))
    top = left * np.exp(-2 * k * a) + right * np.exp(-2 * k * b) + 2 * loop
    return COUL / (2 * layers[m][0]) * np.sum(w * top / (1 - loop))


# ---- independent road: finite elements for the layered equation at each k ----
def ode_green(k, eps, screen, open_left, src, h):
    mass = eps * k**2 + screen
    diag = np.zeros(len(eps) + 1)
    part = eps / h + mass * h / 3
    diag[:-1] += part
    diag[1:] += part
    diag[-1] += eps[-1] * k                      # decaying wave on the right
    diag[0] += eps[0] * k if open_left else 1e12  # decaying wave or grounded
    bands = np.zeros((2, len(diag)))
    bands[0, 1:] = -eps / h + mass * h / 6
    bands[1] = diag
    rhs = np.zeros(len(diag))
    rhs[src] = 1.0
    return solveh_banded(bands, rhs)


def ode_energy_profile(z_source, stack, nearest, h=0.005):
    """Half the electron's energy in the potential induced by a source at z_source."""
    gate = 0.6 if stack.gate_len > 0 else 0.0
    n = int(round((gate + sum(stack.thick) + 1.2) / h))
    mid = -gate + h * (np.arange(n) + 0.5)
    d1, d2 = stack.thick[0], sum(stack.thick)
    eps = np.select([mid < 0, mid < d1, mid < d2],
                    [1.0, stack.eps[0], stack.eps[1]], stack.eps_si)
    screen = np.zeros(n)
    if stack.gate_len > 0:
        screen[mid < 0] = stack.gate_len**-2
    src = int(round((z_source + gate) / h))
    uniform = np.full(n, eps[src])
    total = np.zeros(n + 1)
    for k, w in zip(*wave_nodes(nearest)):
        full = ode_green(k, eps, screen, False, src, h)
        bulk = ode_green(k, uniform, np.zeros(n), True, src, h)
        total += w * k * (full - bulk)
    return src, COUL * total


# ---- example inputs: rough typical values for a TiN/hafnia/silica/Si stack ----
D_HF, D_OX = 3.0, 0.8
static = Stack((20.0, 3.9), (D_HF, D_OX), 11.7, 0.0)
fast = Stack((4.0, 2.1), (D_HF, D_OX), 11.7, 0.0)
F_OX = 1.0
F_HF = F_OX * static.eps[1] / static.eps[0]
PHI, STEP, SI_OFFSET = 2.1, 1.6, 3.1
M_HF, M_OX, M_SI, M_GATE, GATE_DEPTH = 0.2, 0.5, 0.3, 1.0, 5.0
LAMBDA, PHONON = 0.05, 0.050

# finite elements against recursion, in every dielectric and with a soft gate
soft = static._replace(gate_len=LAMBDA)
ode_error = 0.0
for z0, near, stk in [(0.8, 0.8, static), (3.3, 0.3, static),
                      (4.3, 0.5, static), (0.5, 0.5, soft)]:
    src, prof = ode_energy_profile(z0, stk, near)
    ode_error = max(ode_error, abs(prof[src] - image_energy(z0, stk)))
assert ode_error < 1e-4

# factor one half: force with the source held fixed equals -dW/dz
src, prof = ode_energy_profile(3.3, static, 0.3)
slope_fixed = 2 * (prof[src + 4] - prof[src - 4]) / (8 * 0.005)
slope_w = (image_energy(3.301, static) - image_energy(3.299, static)) / 0.002
assert abs(slope_fixed / slope_w - 1) < 0.01

# single-interface limit, close to each side of each interface
s = 1e-3
near_error = 0.0
for z0, e1, e2 in [(D_HF - s, 20.0, 3.9), (D_HF + s, 3.9, 20.0),
                   (D_HF + D_OX - s, 3.9, 11.7), (D_HF + D_OX + s, 11.7, 3.9)]:
    law = COUL * (e1 - e2) / (e1 + e2) / (4 * e1 * s)
    near_error = max(near_error, abs(image_energy(z0, static) / law - 1))
metal_law = -COUL / (4 * 20.0 * s)
near_error = max(near_error, abs(image_energy(s, static) / metal_law - 1))
assert near_error < 0.01
thick = static._replace(thick=(1000.0, D_OX))
assert abs(image_energy(1.0, thick) / (-COUL / 80.0) - 1) < 5e-3

# two-metal limit: recursion, digamma formula and explicit image sum
two_metal = Stack((20.0, 20.0), (D_HF, D_OX), np.inf, 0.0)
D_ALL = D_HF + D_OX
n = np.arange(400000)
two_error = 0.0
for z0 in (0.7, 1.9, 3.4):
    x = z0 / D_ALL
    closed = COUL / (80.0 * D_ALL) * (digamma(x) + digamma(1 - x)
                                      + 2 * np.euler_gamma)
    images = COUL / 80.0 * np.sum(2 / ((n + 1) * D_ALL) - 1 / (z0 + n * D_ALL)
                                  - 1 / (D_ALL - z0 + n * D_ALL))
    value = image_energy(z0, two_metal)
    two_error = max(two_error, abs(value / closed - 1))
    assert abs(images / closed - 1) < 1e-4
assert two_error < 1e-8
mid_two = image_energy(D_ALL / 2, two_metal)
assert abs(mid_two / (-COUL * np.log(2) / (20.0 * D_ALL)) - 1) < 1e-8

# silicon as an ideal metal bounds carrier screening and must lower W
metal_si = static._replace(eps_si=np.inf)
for z0 in np.arange(0.1, 3.8, 0.2):
    assert image_energy(z0, metal_si) < image_energy(z0, static)


# ---- barrier lowering near the gate ----
def lowering(stack):
    best = minimize_scalar(lambda z: F_HF * z - image_energy(z, stack),
                           bounds=(0.05, 1.5), method="bounded",
                           options={"xatol": 1e-7})
    return best.fun, best.x


def schottky(stack):
    return np.sqrt(COUL * F_HF / stack.eps[0])


assert abs(lowering(thick)[0] / schottky(thick) - 1) < 0.01
low_s, peak_s = lowering(static)
low_f, peak_f = lowering(fast)


# ---- tunnelling from the gate Fermi level (energy zero) ----
def grid(h):
    z = h * (np.arange(int(round(D_ALL / h))) + 0.5)
    in_hf = z < D_HF
    base = np.where(in_hf, PHI - F_HF * z,
                    PHI + STEP - F_HF * D_HF - F_OX * (z - D_HF))
    return z, in_hf, base, np.where(in_hf, M_HF, M_OX)


def held_image(stack, z, in_hf, cut):
    """Image energy held constant within cut of every interface."""
    held = np.where(in_hf, np.clip(z, cut, D_HF - cut),
                    np.clip(z, D_HF + cut, D_ALL - cut))
    return np.array([image_energy(p, stack) for p in held])


def exponent(barrier, mass, h, energy=0.0):
    return 2 * h * np.sum(np.sqrt(TWO_M * mass * np.maximum(barrier - energy, 0)))


SI_EDGE = PHI + STEP - F_HF * D_HF - F_OX * D_OX - SI_OFFSET


def transmission(barrier, mass, h):
    v_si = np.sqrt(-TWO_M * M_SI * SI_EDGE) / M_SI
    v_gate = np.sqrt(TWO_M * M_GATE * GATE_DEPTH) / M_GATE
    psi, flux = 1.0 + 0j, 1j * v_si
    for u, m in zip(barrier[::-1], mass[::-1]):
        kap = np.sqrt(TWO_M * m * u + 0j)
        c, sh = np.cosh(kap * h), np.sinh(kap * h)
        psi, flux = psi * c - flux * m / kap * sh, flux * c - psi * kap / m * sh
    incoming = (psi + flux / (1j * v_gate)) / 2
    return v_si / (v_gate * abs(incoming)**2)


H = 0.02
z, in_hf, base, mass = grid(H)
g_bare = exponent(base, mass, H)
u_ox = PHI + STEP - F_HF * D_HF
g_closed = 4 / 3 * (np.sqrt(TWO_M * M_HF) / F_HF
                    * (PHI**1.5 - (PHI - F_HF * D_HF)**1.5)
                    + np.sqrt(TWO_M * M_OX) / F_OX
                    * (u_ox**1.5 - (u_ox - F_OX * D_OX)**1.5))
assert abs(g_bare / g_closed - 1) < 1e-4
t_bare = transmission(base, mass, H)
gain_wkb, gain_full = {}, {}
for name, stk in (("static", static), ("electronic", fast)):
    for cut in (0.1, 0.2):
        u = base + held_image(stk, z, in_hf, cut)
        gain_wkb[name, cut] = np.exp(g_bare - exponent(u, mass, H))
        gain_full[name, cut] = transmission(u, mass, H) / t_bare
# WKB omits interface matching, so the logarithms agree only roughly
assert abs(np.log(gain_wkb["static", 0.1] / gain_full["static", 0.1])) < 0.2
zf, hf_f, base_f, mass_f = grid(H / 2)
u_f = base_f + held_image(static, zf, hf_f, 0.1)
gain_fine = transmission(u_f, mass_f, H / 2) / transmission(base_f, mass_f, H / 2)
assert abs(gain_fine / gain_full["static", 0.1] - 1) < 0.02
de = 0.01
HBAR_EV_FS = const.hbar / const.e * 1e15
traversal = HBAR_EV_FS / 2 * (exponent(base, mass, H, -de)
                              - exponent(base, mass, H, de)) / (2 * de)
period = 2 * np.pi * HBAR_EV_FS / PHONON
assert traversal < period

places = (0.3, 1.0, 1.5, 2.0, 2.7, 3.1, 3.4, 3.7, 4.0, 4.8)
quad_shift = max(abs(image_energy(p, static) - image_energy(p, static, 32))
                 for p in places)
assert quad_shift < 1e-8
z_mid = D_HF + D_OX / 2
w_mid = image_energy(z_mid, static)
nearest_two = COUL / (4 * 3.9 * D_OX / 2) * ((3.9 - 20) / 23.9 + (3.9 - 11.7) / 15.6)
sheet = const.epsilon_0 * static.eps[1] * F_OX * 1e9 / const.e * 1e-4

print(f"e^2/(4 pi eps0) = {COUL:.5f} eV nm")
print(f"thickness hafnia, silica = {D_HF}, {D_OX} nm")
print(f"static eps hafnia, silica, Si = {static.eps[0]}, {static.eps[1]}, {static.eps_si}")
print(f"electronic eps hafnia, silica, Si = {fast.eps[0]}, {fast.eps[1]}, {fast.eps_si}")
print(f"field silica, hafnia = {10*F_OX:.2f}, {10*F_HF:.2f} MV/cm")
print(f"gate barrier, silica step, Si-silica offset = {PHI}, {STEP}, {SI_OFFSET} eV")
print(f"masses hafnia, silica, Si, gate = {M_HF}, {M_OX}, {M_SI}, {M_GATE} m_e")
print(f"gate band depth = {GATE_DEPTH} eV; Si band edge = {SI_EDGE:.3f} eV")
print("z (nm) | W static (eV) | W electronic (eV)")
for p in places:
    print(f"{p:.1f} | {image_energy(p, static):+.5f} | {image_energy(p, fast):+.5f}")
print(f"mid-silica W, full stack = {w_mid:.4f} eV")
print(f"mid-silica W, two nearest images only = {nearest_two:.4f} eV")
print(f"mid-silica W, Si as ideal metal = {image_energy(z_mid, metal_si):.4f} eV")
print(f"two-metal midpoint W, eps 20, {D_ALL:.1f} nm = {mid_two:.5f} eV")
print(f"lowering static: stack = {low_s:.4f} eV at {peak_s:.3f} nm")
print(f"lowering static: single-metal formula = {schottky(static):.4f} eV")
print(f"lowering electronic: stack = {low_f:.4f} eV at {peak_f:.3f} nm")
print(f"lowering electronic: single-metal formula = {schottky(fast):.4f} eV")
print(f"gate screening length = {LAMBDA} nm")
print(f"eps*length static, electronic = {20*LAMBDA:.2f}, {4*LAMBDA:.2f} nm")
for name, stk, pk in (("static", static, peak_s), ("electronic", fast, peak_f)):
    w_soft = image_energy(pk, stk._replace(gate_len=LAMBDA))
    print(f"W at {name} peak: ideal, screening gate = "
          f"{image_energy(pk, stk):+.4f}, {w_soft:+.4f} eV")
print(f"WKB exponent without image = {g_bare:.3f}")
print(f"transmission without image = {t_bare:.3e}")
for name in ("static", "electronic"):
    for cut in (0.1, 0.2):
        print(f"gain {name}, cutoff {cut} nm: WKB, transfer matrix = "
              f"{gain_wkb[name, cut]:.3f}, {gain_full[name, cut]:.3f}")
print(f"gain static, cutoff 0.1 nm, halved grid = {gain_fine:.3f}")
print(f"traversal time = {traversal:.2f} fs")
print(f"phonon period at {1000*PHONON:.0f} meV = {period:.1f} fs")
print(f"charge sheet in Si = {sheet:.2e} cm^-2")
print(f"largest W shift, 16 to 32 nodes per panel = {quad_shift:.1e} eV")
print(f"largest finite-element difference = {ode_error:.1e} eV")
print(f"slope at 3.3 nm: fixed source, dW/dz = {slope_fixed:.4f}, {slope_w:.4f} eV/nm")
print(f"single-interface deviation at 0.001 nm = {near_error:.1e}")
print(f"two-metal deviation from digamma formula = {two_error:.1e}")
print("all assertions hold")
```

Output:

```
e^2/(4 pi eps0) = 1.43996 eV nm
thickness hafnia, silica = 3.0, 0.8 nm
static eps hafnia, silica, Si = 20.0, 3.9, 11.7
electronic eps hafnia, silica, Si = 4.0, 2.1, 11.7
field silica, hafnia = 10.00, 1.95 MV/cm
gate barrier, silica step, Si-silica offset = 2.1, 1.6, 3.1 eV
masses hafnia, silica, Si, gate = 0.2, 0.5, 0.3, 1.0 m_e
gate band depth = 5.0 eV; Si band edge = -0.785 eV
z (nm) | W static (eV) | W electronic (eV)
0.3 | -0.05994 | -0.30002
1.0 | -0.01726 | -0.09024
1.5 | -0.00996 | -0.06012
2.0 | -0.00387 | -0.04310
2.7 | +0.02441 | +0.01240
3.1 | -0.64426 | -0.65107
3.4 | -0.22195 | -0.37492
3.7 | -0.50083 | -1.21422
4.0 | +0.05236 | +0.09411
4.8 | -0.00036 | +0.01187
mid-silica W, full stack = -0.2220 eV
mid-silica W, two nearest images only = -0.2708 eV
mid-silica W, Si as ideal metal = -0.2880 eV
two-metal midpoint W, eps 20, 3.8 nm = -0.01313 eV
lowering static: stack = 0.1184 eV at 0.304 nm
lowering static: single-metal formula = 0.1185 eV
lowering electronic: stack = 0.2651 eV at 0.679 nm
lowering electronic: single-metal formula = 0.2649 eV
gate screening length = 0.05 nm
eps*length static, electronic = 1.00, 0.20 nm
W at static peak: ideal, screening gate = -0.0591, +0.0005 eV
W at electronic peak: ideal, screening gate = -0.1327, -0.1020 eV
WKB exponent without image = 28.003
transmission without image = 2.456e-12
gain static, cutoff 0.1 nm: WKB, transfer matrix = 2.112, 2.161
gain static, cutoff 0.2 nm: WKB, transfer matrix = 1.772, 1.803
gain electronic, cutoff 0.1 nm: WKB, transfer matrix = 5.965, 6.334
gain electronic, cutoff 0.2 nm: WKB, transfer matrix = 3.992, 4.221
gain static, cutoff 0.1 nm, halved grid = 2.161
traversal time = 2.27 fs
phonon period at 50 meV = 82.7 fs
charge sheet in Si = 2.16e+13 cm^-2
largest W shift, 16 to 32 nodes per panel = 2.8e-17 eV
largest finite-element difference = 6.2e-06 eV
slope at 3.3 nm: fixed source, dW/dz = 0.5219, 0.5212 eV/nm
single-interface deviation at 0.001 nm = 1.9e-03
two-metal deviation from digamma formula = 5.6e-16
all assertions hold
```
